\section*{When do two wet SiO$_2$ lines collapse onto each other?}

\textbf{Question.} Two long, parallel SiO$_2$ lines stand on a wafer with a hydrophobised surface. Each has height $H=360$~nm and width $w=40$~nm, and the gap between them is $s=40$~nm. Rinse liquid fills the gap up to the tops of the lines, while the outer faces are dry. I assume a surface tension $\gamma=0.07$~N/m, a contact angle $\theta=60^\circ$ and a plane-strain modulus $E=70$~GPa. Does the pair survive drying, and what is the smallest modulus that would hold it upright? My plan is to compute the tip deflection and check whether the tips touch.

\bigskip
\textbf{Answer.} In the model below the pair collapses, although the touching test passes it. The test ignores that the capillary pressure rises as the gap narrows.

\subsection*{Premises}

\begin{itemize}
\item Each line is a linear elastic cantilever, clamped at its foot, with small slopes. For long lines, $E$ is Young's modulus divided by $1-\nu^2$, where $\nu$ is Poisson's ratio.
\item The two lines bend symmetrically towards each other. Each tip moves by $d$, so the tip gap is $s-2d$ and contact means $d=s/2$.
\item The meniscus sits at the tips, and $\cos\theta>0$. The tip walls count as vertical in the meniscus condition.
\item The load is the Laplace pressure alone. Gravity and the direct pull of the contact line on the tips are left out.
\item The suction builds up slowly from zero as the initially flat liquid surface curves, so inertia plays no part.
\end{itemize}

\subsection*{Wrong attempt: contact as the threshold}

\textbf{This attempt is wrong; its faulty line is identified further down.}

The meniscus between the lines lowers the liquid pressure by
\begin{equation}
p_0=\frac{2\gamma\cos\theta}{s}.
\label{eq:p0}
\end{equation}
Per unit length of line, the second moment of area is $I=w^3/12$. A uniform pressure $p$ over the height therefore moves the tip by
\begin{equation}
d=\frac{pH^4}{8EI}=\frac{3pH^4}{2Ew^3}.
\label{eq:beam}
\end{equation}
Inserting $p_0$ gives
\begin{equation}
d_1=\frac{3\gamma\cos\theta\,H^4}{Ew^3s}.
\label{eq:d1}
\end{equation}
The lines collapse when the tips touch, so the threshold is
\begin{equation}
\frac{3\gamma\cos\theta\,H^4}{Ew^3s}=\frac{s}{2}
\quad\text{(wrong)},
\label{eq:faulty}
\end{equation}
which yields
\begin{equation}
E_{\text{wrong}}=\frac{6\gamma\cos\theta\,H^4}{w^3s^2}.
\label{eq:Ewrong}
\end{equation}
For the lines in the question, $E_{\text{wrong}}=34.4$~GPa. This is below the assumed 70~GPa, so the attempt declares the pair safe. It finds a tip deflection of 9.84~nm, with contact at 20.0~nm.

\subsection*{The symptom}

Put the computed deflection back into the gap. The gap is no longer $s$ but $s-2d_1=20.3$~nm, so the pressure is higher than the one used to find $d_1$. Repeating the calculation with the current gap means iterating
\begin{equation}
d_{n+1}=\frac{s\,d_1}{s-2d_n}.
\label{eq:iter}
\end{equation}
The second pass gives $d_2=19.4$~nm. The third gives $d_3=315$~nm, which lies beyond contact.

This runaway proves that no equilibrium with open tips exists. The right-hand side of \eqref{eq:iter} increases with $d_n$ as long as the gap is open. If an equilibrium $d_*<s/2$ existed, an iteration started from $d=0$ would stay below $d_*$ at every step. The third pass breaks that bound, so there is no such $d_*$.

\subsection*{The faulty line}

The fault is in \eqref{eq:faulty}. Its left side uses the pressure of the undeflected gap $s$, while its right side describes a gap that has closed. Correcting the pressure while keeping contact as the criterion does not help: at $d=s/2$ the Laplace pressure diverges, and no finite modulus balances it. The threshold has to be the point where equilibrium is lost, which comes before contact.

\subsection*{Mended derivation}

Use the pressure at the current tip gap,
\begin{equation}
p(d)=\frac{2\gamma\cos\theta}{s-2d}.
\label{eq:pd}
\end{equation}
The liquid pressure is uniform when gravity is left out, so \eqref{eq:beam} still applies. Equilibrium requires
\begin{equation}
d\,(s-2d)=\frac{3\gamma\cos\theta\,H^4}{Ew^3}.
\label{eq:eq}
\end{equation}
The left side is zero at $d=0$ and at contact. Its derivative $s-4d$ vanishes at $d=s/4$, where the left side has its maximum $s^2/8$. A solution therefore exists if and only if the right side does not exceed $s^2/8$. Setting the two equal gives the critical modulus
\begin{equation}
\boxed{E_c=\frac{24\gamma\cos\theta\,H^4}{w^3s^2}}
\label{eq:Ec}
\end{equation}

For $E>E_c$ there are two equilibria,
\begin{equation}
d_\mp=\frac{s}{4}\left(1\mp\sqrt{1-\frac{E_c}{E}}\right).
\label{eq:roots}
\end{equation}
To see which one is stable, compare how fast the two opposing pressures grow with $d$. By \eqref{eq:beam}, the pressure needed to hold the deflection is proportional to $d$, so its slope is $p/d$. The Laplace pressure has slope $2p/(s-2d)$. A small extra deflection is pushed back if
\begin{equation}
\frac{2p}{s-2d}<\frac{p}{d}
\quad\Longleftrightarrow\quad d<\frac{s}{4}.
\label{eq:stable}
\end{equation}
The smaller root $d_-$ is stable and the larger root $d_+$ is unstable. As the suction builds up from zero, the lines follow the stable root. At $d=s/4$ the two roots merge, and any further suction pulls the tips together. This is the pull-in feedback: half of the gap is still open when stability is lost.

Your deflection calculation remains usable with a different limit. Since the right side of \eqref{eq:eq} equals $s\,d_1$, the condition for an equilibrium is $d_1\le s/8$, not $d_1<s/2$.

\subsection*{Size of the error}

Dividing \eqref{eq:Ec} by \eqref{eq:Ewrong} gives
\begin{equation}
\frac{E_c}{E_{\text{wrong}}}=4.
\end{equation}
At fixed modulus, both criteria can be solved for the greatest height. The correct one gives
\begin{equation}
H_c=\left(\frac{Ew^3s^2}{24\gamma\cos\theta}\right)^{1/4},
\qquad
H_{\text{wrong}}=\sqrt2\,H_c .
\label{eq:Hc}
\end{equation}

For your lines, with the assumed $\gamma$, $\theta$ and $E$:

\begin{center}
\begin{tabular}{lcc}
 & Contact test (wrong) & Pull-in (correct) \\
\hline
Smallest modulus at $H=360$~nm & 34.4~GPa & 138~GPa \\
Greatest height at $E=70$~GPa & 430~nm & 304~nm \\
Verdict on the pair & stands & collapses
\end{tabular}
\end{center}

The contact test overstates the permitted height by 41\%. Your lines lie between the two height limits, which is why the two criteria disagree about them.

The feedback also affects the stress at the foot. The root moment per unit length is $pH^2/2$, and the bending stress at the face is $6/w^2$ times this moment. With the undeflected pressure \eqref{eq:p0} it is
\begin{equation}
\sigma_0=\frac{6\gamma\cos\theta}{s}\left(\frac{H}{w}\right)^2 .
\label{eq:sigma}
\end{equation}
At the pull-in point the tip gap is $s/2$, so the pressure and the root stress are twice their undeflected values. For a line of height $H_c$, the stress rises from $\sigma_0=303$~MPa to 606~MPa at the threshold.